# Surface depletion and the Hall thickness of a GaAs film: test program

```python
# Result under test: a GaAs film of thickness d and net donor density N, whose
# surface bands are bent by V, is depleted to w = sqrt(2 eps V/(q N)), and a Hall
# measurement sees the sheet density n_s = N (d - w). Solving for N gives
#   sqrt(N) = (a + sqrt(a^2 + 4 d n_s)) / (2 d),  a = sqrt(2 eps V / q).
# eps: permittivity, q: elementary charge, Vt = kT/q, B: magnetic field,
# psi: upward band bending in volts, z: depth below the surface. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

q, hbar, m_e = const.e, const.hbar, const.m_e
eps_r, V, N, d = 12.9, 0.6, 1e23, 500e-9
T, B, current, mobility, mass_ratio = 300.0, 0.5, 1e-4, 0.4, 0.067
eps = eps_r * const.epsilon_0
Vt = const.k * T / q
nm, per_cm3, per_cm2 = 1e-9, 1e6, 1e4


def depletion(density, bending=V):
    return np.sqrt(2 * eps * bending / (q * density))


def corrected_density(sheet, thickness=d, bending=V):
    a = np.sqrt(2 * eps * bending / q)
    return ((a + np.sqrt(a * a + 4 * thickness * sheet)) / (2 * thickness)) ** 2


def root_density(sheet, loss, thickness=d):
    """Density whose film, shortened by loss(density), holds the sheet density."""
    low = sheet / thickness
    return brentq(lambda x: x * (thickness - loss(x)) / sheet - 1,
                  low, 20 * low, rtol=1e-13)


# Sharp-edged depletion: find the depth whose integrated field equals V.
def potential_drop(depth):
    return quad(lambda s: q * N / eps * (depth - s * depth) * depth, 0, 1)[0]


w = depletion(N)
w_search = brentq(lambda x: potential_drop(x * nm) - V, 1, 400) * nm
assert abs(w_search / w - 1) < 1e-9
assert round(w / nm) == 92
surface_field = 2 * V / w
field_from_charge = quad(lambda s: q * N / eps * w_search, 0, 1)[0]
assert abs(field_from_charge / surface_field - 1) < 1e-9

# Fermi-Dirac integrals; the substitution x = t^2 makes the integrand smooth.
t_grid = np.linspace(0, 8, 321)


def fermi(order, eta):
    eta = np.atleast_1d(eta)[:, None]
    f = 2 * t_grid ** (2 * order + 1) / (1 + np.exp(t_grid ** 2 - eta))
    return trapezoid(f, t_grid, axis=1) / gamma(order + 1)


Nc = 2 * (mass_ratio * m_e * const.k * T / (2 * np.pi * hbar ** 2)) ** 1.5


def reduced_fermi_level(density):
    return brentq(lambda e: fermi(0.5, e)[0] * Nc / density - 1, -15, 15)


def depletion_fermi(density):
    eta = reduced_fermi_level(density)
    pressure_ratio = fermi(1.5, eta)[0] / fermi(0.5, eta)[0]
    return depletion(density, V - Vt * pressure_ratio)


# Nonlinear Poisson equation on a grid: psi = V at the surface, no field at back.
z = np.linspace(0, d, 2001)
h = z[1] - z[0]


def solve_profile(density_and_slope):
    psi = V * np.clip(1 - z / w, 0, None) ** 2
    for _ in range(100):
        n, slope = density_and_slope(psi)
        c = h * h * q / eps
        residual = np.zeros_like(z)
        residual[1:-1] = psi[:-2] - 2 * psi[1:-1] + psi[2:] - c * (N - n[1:-1])
        residual[-1] = 2 * psi[-2] - 2 * psi[-1] - c * (N - n[-1])
        residual[0] = psi[0] - V
        band = np.ones((3, z.size))
        band[1] = -2 + c * slope
        band[1, 0], band[0, 1], band[2, -2] = 1, 0, 2
        step = np.clip(solve_banded((1, 1), band, -residual), -2 * Vt, 2 * Vt)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-9:
            return density_and_slope(psi)[0]
    raise AssertionError("Poisson iteration did not converge")


def boltzmann(psi):
    n = N * np.exp(-psi / Vt)
    return n, -n / Vt


eta_bulk = reduced_fermi_level(N)


def fermi_dirac(psi):
    eta = eta_bulk - psi / Vt
    return Nc * fermi(0.5, eta), -Nc * fermi(-0.5, eta) / Vt


n_boltz = solve_profile(boltzmann)
n_fermi = solve_profile(fermi_dirac)
w_boltz = trapezoid(N - n_boltz, z) / N
w_fermi = trapezoid(N - n_fermi, z) / N
# Grid error is of order (step / Debye length)^2, below 4e-4.
assert abs(w_boltz / depletion(N, V - Vt) - 1) < 4e-4
assert abs(w_fermi / depletion_fermi(N) - 1) < 4e-4
assert w_fermi < w_boltz < w


# Hall effect of stacked layers: add conductivity tensors, then invert.
def sheet_resistances(n, mu, field):
    common = q * n * mu / (1 + (mu * field) ** 2)
    s_xx = trapezoid(common, z)
    s_xy = trapezoid(common * mu * field, z)
    rho = np.linalg.inv(np.array([[s_xx, s_xy], [-s_xy, s_xx]]))
    return rho[0, 0], abs(rho[0, 1])


R_xx, R_xy = sheet_resistances(n_fermi, mobility + 0 * z, B)
sheet_fermi = B / (q * R_xy)
assert abs(sheet_fermi / (N * (d - depletion_fermi(N))) - 1) < 2e-4
assert abs(R_xy / (B * R_xx) / mobility - 1) < 1e-10
assert abs(R_xx * (d - w_fermi) * q * N * mobility - 1) < 1e-6
estimate_from_profile = corrected_density(sheet_fermi)
assert abs(estimate_from_profile / N - 1) < 0.01
assert abs(sheet_fermi / d / N - 1) > 0.15

# Mobility halved towards the empty side of the diffuse edge.
mu_edge = mobility * (0.5 + 0.5 * n_fermi / N)
weak_field = 0.01
sheet_edge = weak_field / (q * sheet_resistances(n_fermi, mu_edge, weak_field)[1])
weighted = (trapezoid(n_fermi * mu_edge, z) ** 2
            / trapezoid(n_fermi * mu_edge ** 2, z))
assert abs(sheet_edge / weighted - 1) < 1e-4
edge_shift = sheet_edge / trapezoid(n_fermi, z) - 1
assert edge_shift < 0

# Closed root against a numerical root, over a range of films.
for thickness in (150e-9, 500e-9, 2e-6):
    for sheet in (1e15, 4e16, 5e17):
        numeric = root_density(sheet, depletion, thickness)
        assert abs(corrected_density(sheet, thickness) / numeric - 1) < 1e-9

# Worked reading and its correction by iteration.
n_s = N * (d - w)
hall_voltage = current * B / (q * n_s)
sheet_read = current * B / (q * hall_voltage)
naive = sheet_read / d
N_final = corrected_density(sheet_read)
iterates = [naive]
for _ in range(5):
    iterates.append(sheet_read / (d - depletion(iterates[-1])))
errors = np.array(iterates) / N_final - 1
contraction = -(w / 2) / (d - w)
assert abs(errors[4] / errors[3] - contraction) < 0.002
assert abs(errors[5]) < 1e-4


# Local convergence changes at w = 2d/3: check a film on either side.
def late_error_growth(thickness):
    sheet = N * (thickness - w)
    start = N * (1 + 1e-5)
    after = sheet / (thickness - depletion(start))
    return abs(after / N - 1) / 1e-5


assert late_error_growth(1.55 * w) < 1 < late_error_growth(1.45 * w)

# Sensitivities by central differences of the numerical root.
u = 1e-4


def log_slope(function):
    return np.log(function(1 + u) / function(1 - u)) / np.log((1 + u) / (1 - u))


slope_V = log_slope(lambda f: root_density(n_s, lambda x: depletion(x, V * f)))
slope_n = log_slope(lambda f: root_density(n_s * f, depletion))
slope_d = log_slope(lambda f: root_density(n_s, depletion, d * f))
assert abs(slope_V - (w / 2) / (d - w / 2)) < 1e-6
assert abs(slope_n - (d - w) / (d - w / 2)) < 1e-6
# A thicker film needs a lower density for the same reading: negative slope.
assert abs(slope_d - (-d / (d - w / 2))) < 1e-6

# Depletion at the substrate side, with assumed substrate acceptors.
N_sub, V_back = 1e21, 0.6


def back_depletion(density):
    return np.sqrt(2 * eps * V_back * N_sub / (q * density * (density + N_sub)))


def junction_drop(x_sub):
    x_film = N_sub * x_sub / N
    film = quad(lambda s: q * N / eps * s * x_film * x_film, 0, 1)[0]
    substrate = quad(lambda s: q * N_sub / eps * s * x_sub * x_sub, 0, 1)[0]
    return film + substrate


x_sub = brentq(lambda x: junction_drop(x * nm) - V_back, 1, 5000) * nm
w_back = back_depletion(N)
assert abs(N_sub * x_sub / N / w_back - 1) < 1e-9


# Change in inferred density for the same reading when an effect is included.
def shift(new_density):
    return 100 * (new_density / N_final - 1)


hall_factor = 1.1
shift_thermal = shift(root_density(n_s, depletion_fermi))
shift_factor = shift(corrected_density(hall_factor * n_s))
shift_low = shift(corrected_density(n_s, d, V - 0.1))
shift_high = shift(corrected_density(n_s, d, V + 0.1))
shift_back = shift(root_density(n_s, lambda x: depletion(x) + back_depletion(x)))
debye = np.sqrt(eps * Vt / (q * N))
bohr = const.physical_constants["Bohr radius"][0] * eps_r / mass_ratio
R_sheet = 1 / (q * n_s * mobility)

print(f"relative permittivity: {eps_r}")
print(f"band bending: {V:.2f} V")
print(f"donor density: {N/per_cm3:.3e} cm^-3")
print(f"film thickness: {d/nm:.1f} nm")
print(f"temperature: {T:.0f} K, kT/q: {1e3*Vt:.2f} mV")
print(f"current: {1e3*current:.2f} mA, field: {B:.2f} T")
print(f"mobility (rough input): {1e4*mobility:.0f} cm2/Vs")
print(f"effective mass ratio (input): {mass_ratio}")
print(f"permittivity eps: {eps:.5e} F/m")
print(f"elementary charge: {q:.6e} C")
print(f"w squared: {w*w:.5e} m^2")
print(f"surface depletion w: {w/nm:.2f} nm")
print(f"surface field: {surface_field/1e8:.4f} MV/cm")
print(f"Hall thickness d - w: {(d-w)/nm:.2f} nm")
print(f"sheet density: {n_s/per_cm2:.4e} cm^-2")
print(f"Hall voltage: {1e3*hall_voltage:.4f} mV")
print(f"naive density n_s/d: {naive/per_cm3:.4e} cm^-3")
print(f"naive density too low by: {100*w/d:.2f} %")
print(f"factor d/(d-w): {d/(d-w):.4f}")
for k, value in enumerate(iterates[:5]):
    print(f"iterate {k}: {value/per_cm3:.5e} cm^-3")
print(f"error multiplier per iteration: {contraction:.4f}")
print(f"corrected density: {N_final/per_cm3:.4e} cm^-3")
print(f"sheet resistance: {R_sheet:.2f} ohm per square")
print(f"resistivity with d: {100*R_sheet*d:.5f} ohm cm")
print(f"resistivity with d-w: {100*R_sheet*(d-w):.5f} ohm cm")
for thickness in (150e-9, 300e-9, 1e-6, 2e-6):
    print(f"naive deficit at d={thickness/nm:.0f} nm: {100*w/thickness:.2f} %")
print(f"dlnN/dlnV: {slope_V:.4f}")
print(f"dlnN/dln n_s: {slope_n:.4f}")
print(f"dlnN/dln d: {slope_d:.4f}")
print(f"Debye length: {debye/nm:.2f} nm")
print(f"w_eff, Boltzmann grid: {w_boltz/nm:.2f} nm")
print(f"w_eff, Boltzmann formula: {depletion(N, V-Vt)/nm:.2f} nm")
print(f"w_eff, Fermi grid: {w_fermi/nm:.2f} nm")
print(f"w_eff, Fermi formula: {depletion_fermi(N)/nm:.2f} nm")
print(f"N from Fermi profile: {estimate_from_profile/per_cm3:.4e} cm^-3")
print(f"N shift, thermal and Fermi: {shift_thermal:+.2f} %")
print(f"N shift, Hall factor {hall_factor}: {shift_factor:+.2f} %")
print(f"N shift, bending {V-0.1:.1f} V: {shift_low:+.2f} %")
print(f"N shift, bending {V+0.1:.1f} V: {shift_high:+.2f} %")
print(f"substrate acceptors (assumed): {N_sub/per_cm3:.1e} cm^-3")
print(f"substrate-side bending (assumed): {V_back:.2f} V")
print(f"substrate-side depletion in film: {w_back/nm:.2f} nm")
print(f"N shift, substrate side: {shift_back:+.2f} %")
print(f"n_s shift, halved edge mobility: {100*edge_shift:+.3f} %")
print(f"mobility times field: {mobility*B:.2f}")
print(f"conduction-band density Nc: {Nc/per_cm3:.3e} cm^-3")
print(f"donor Bohr radius a_B: {bohr/nm:.2f} nm")
print(f"N^(1/3) a_B: {N**(1/3)*bohr:.3f}")
print("done: every assertion held")
```

It prints:

```
relative permittivity: 12.9
band bending: 0.60 V
donor density: 1.000e+17 cm^-3
film thickness: 500.0 nm
temperature: 300 K, kT/q: 25.85 mV
current: 0.10 mA, field: 0.50 T
mobility (rough input): 4000 cm2/Vs
effective mass ratio (input): 0.067
permittivity eps: 1.14219e-10 F/m
elementary charge: 1.602177e-19 C
w squared: 8.55479e-15 m^2
surface depletion w: 92.49 nm
surface field: 0.1297 MV/cm
Hall thickness d - w: 407.51 nm
sheet density: 4.0751e+12 cm^-2
Hall voltage: 7.6581 mV
naive density n_s/d: 8.1502e+16 cm^-3
naive density too low by: 18.50 %
factor d/(d-w): 1.2270
iterate 0: 8.15016e+16 cm^-3
iterate 1: 1.02505e+17 cm^-3
iterate 2: 9.97217e+16 cm^-3
iterate 3: 1.00032e+17 cm^-3
iterate 4: 9.99964e+16 cm^-3
error multiplier per iteration: -0.1135
corrected density: 1.0000e+17 cm^-3
sheet resistance: 382.91 ohm per square
resistivity with d: 0.01915 ohm cm
resistivity with d-w: 0.01560 ohm cm
naive deficit at d=150 nm: 61.66 %
naive deficit at d=300 nm: 30.83 %
naive deficit at d=1000 nm: 9.25 %
naive deficit at d=2000 nm: 4.62 %
dlnN/dlnV: 0.1019
dlnN/dln n_s: 0.8981
dlnN/dln d: -1.1019
Debye length: 13.58 nm
w_eff, Boltzmann grid: 90.48 nm
w_eff, Boltzmann formula: 90.48 nm
w_eff, Fermi grid: 90.40 nm
w_eff, Fermi formula: 90.40 nm
N from Fermi profile: 1.0046e+17 cm^-3
N shift, thermal and Fermi: -0.46 %
N shift, Hall factor 1.1: +8.96 %
N shift, bending 0.5 V: -1.76 %
N shift, bending 0.7 V: +1.65 %
substrate acceptors (assumed): 1.0e+15 cm^-3
substrate-side bending (assumed): 0.60 V
substrate-side depletion in film: 9.20 nm
N shift, substrate side: +2.03 %
n_s shift, halved edge mobility: -0.276 %
mobility times field: 0.20
conduction-band density Nc: 4.352e+17 cm^-3
donor Bohr radius a_B: 10.19 nm
N^(1/3) a_B: 0.473
done: every assertion held
```
